**Einstein–de Haas effect and the Kittel–Van Vleck relation**

Reversing the magnetisation of a freely suspended rod makes the rod turn. The turn measures the total angular momentum of the magnetic electrons, whereas magnetic resonance measures a different ratio. Together the two experiments separate the spin and orbital parts of the moment.

**Conventions and statement**

The electron has charge −e with e > 0 and mass m, and its spin g factor is set to 2. The operators L and S are angular momenta in units of ħ, and μB = eħ/2m. The moment and the angular momentum of the magnetic electrons are

μ = −μB(L + 2S),  J = ħ(L + S).

In an isotropic magnet the mean orbital momentum is collinear with the mean spin, L = ℓS, where ℓ may have either sign. Write μ_S = 2μB|S| and μ_L = ℓμB|S|, so that μ_L is positive when the orbital moment adds to the spin moment. Take ℓ > −1, so that the total moment and the total angular momentum both keep the sense set by the spin.

The gyromagnetic factor g′ is defined by |J| = (2m/e)|μ|/g′. The resonance factor g is defined by ħω = gμB B, where ω is the angular frequency of uniform precession in a field B. The results to be derived are

ΔL_lat = (2m/e) Δμ/g′, with g′ = 2(μ_S + μ_L)/(μ_S + 2μ_L),  (1)

g = 2(μ_S + μ_L)/μ_S,  (2)

1/g + 1/g′ = 1 and μ_L/μ_S = (g − 2)/2.  (3)

Here ΔL_lat is the angular momentum gained by the lattice when the moment changes by Δμ.

The system is a model insulating ferrimagnet of the garnet kind with an almost pure spin moment. All its magnetic sites share one value of ℓ, and its sublattices are unequal, so that a net spin remains. The kick is given to a rod magnetised along its axis. Resonance is observed on a uniformly magnetised sphere, whose demagnetising field is parallel to the magnetisation and exerts no torque on it.

**First derivation: balance of torques**

*The kick.* A field pulse along the rod axis reverses the moment. The field is zero before and after the pulse, and the rod keeps its magnetisation in zero field. The torque μ × B has no component along B, hence none along the axis. Suppose further that neither the suspension nor induction transfers net axial angular momentum during the pulse. The sum of the electronic and lattice angular momenta along the axis is then conserved:

ΔL_lat = −ΔJ = −ħ(1 + ℓ)ΔS.

The moment changes by Δμ = −μB(2 + ℓ)ΔS. Eliminating ΔS and using ħ/μB = 2m/e gives

ΔL_lat = (2m/e) [(1 + ℓ)/(2 + ℓ)] Δμ.

The lattice therefore gains angular momentum parallel to Δμ, and g′ = (2 + ℓ)/(1 + ℓ). Inserting ℓ = 2μ_L/μ_S yields (1).

*The resonance.* Treat the spins S_i of the sites as classical vectors of fixed length. Let the orbital state at every instant be the eigenstate that belongs to the instantaneous spins and field, and let W be its energy. By the Hellmann–Feynman theorem, ∂W/∂S_i is the mean effective field on spin i, in energy units. The spin equation of motion is

ħ dS_i/dt = (∂W/∂S_i) × S_i.

The same theorem applied to the magnetic field gives ∂W/∂B = −μ = μB(2 + ℓ)Σ S_i at B = 0. To first order in B,

W = W₀ + (2 + ℓ)μB B·Σ S_i.

The term W₀ contains the exchange energy. Let it be unchanged when all spins are rotated together relative to the lattice, which means that there is no magnetic anisotropy. For a small common rotation δθ, each spin changes by δθ × S_i, and

0 = δW₀ = δθ·Σ S_i × (∂W₀/∂S_i).

Since δθ is arbitrary, the torques from W₀ add to zero. Summing the equations of motion, with S now the total spin, leaves

ħ dS/dt = (2 + ℓ)μB B × S.

This is precession at ħω = (2 + ℓ)μB B, so g = 2 + ℓ, which is (2).

*Where the orbital part goes.* The right-hand side of the last equation equals μ × B, because μ = −μB(2 + ℓ)S. The balance for all magnetic electrons reads

ħ dS/dt + ħ dL/dt = μ × B + T_lat,

where T_lat is the torque of the lattice on the electrons. Hence T_lat = ħ dL/dt. During precession the lattice supplies the entire change of orbital angular momentum, and the field torque changes the spin alone. The resonance factor therefore compares the whole moment with the spin, whereas the kick compares it with spin plus orbit.

*The sum.* From the two factors,

1/g + 1/g′ = 1/(2 + ℓ) + (1 + ℓ)/(2 + ℓ) = 1,

and μ_L/μ_S = ℓ/2 = (g − 2)/2. This is (3).

**Second derivation: perturbed quantum states**

*The kick as a conserved quantum number.* Let φ be the angle of the lattice about the rod axis z and I its moment of inertia. Describe the electrons by coordinates and spin components relative to the lattice. The operator K = −i∂/∂φ, taken at fixed relative coordinates, then turns lattice and electrons together, so ħK is the total axial angular momentum. The lattice alone carries ħK − J_z, and

H = (ħK − J_z)²/2I + H_el.

An axial field leaves H_el independent of φ, so K commutes with H. The lattice velocity before and after the pulse, when the field is zero, is

dφ/dt = (ħK − J_z)/I.

Thus I Δ(dφ/dt) = −ΔJ_z. It remains to find J, μ and the level spacing from the electronic states.

*The perturbation.* Let each magnetic ion have a nondegenerate orbital ground state |0⟩ and excited orbital states |n⟩ at energies Δ_n above it. The orbital Hamiltonian without field is real, so |0⟩ can be chosen real. Since L is Hermitian and purely imaginary in position space, ⟨0|L|0⟩ = 0. The perturbation is

V = λL·S + μB B·(L + 2S),

with spin–orbit constant λ. For cubic site symmetry,

Σ_n ⟨0|L_a|n⟩⟨n|L_b|0⟩/Δ_n = Λδ_ab,

where a and b label Cartesian components.

*Energy.* The spin part 2μB B·S acts already in first order. In second order the orbital part contributes

−Λ(λS + μB B)² = −Λλ²S² − 2ΛλμB B·S − ΛμB²B².

The first and last terms shift all spin states equally. The remaining Hamiltonian is

H_eff = (2 − 2λΛ)μB B·S,

so g = 2 − 2λΛ. Let isotropic exchange couple the ions, with splittings small compared with Δ_n so that these denominators stand. Exchange of the form S_i·S_j commutes with the total spin, so uniform precession retains this g.

*Angular momentum.* To first order in λ at zero field, an ion in spin state |s⟩ is described by

|ψ⟩ = |0⟩|s⟩ − λ Σ_n |n⟩⟨n|L|0⟩·S|s⟩/Δ_n.

The cross terms in the expectation value give ⟨L⟩ = −2λΛ⟨S⟩, while ⟨S⟩ has no first-order change. The orbital ratio is therefore ℓ = −2λΛ, the quantity that appeared in the energy. It follows that

g = 2 + ℓ, |μ| = μB(2 + ℓ)|S|, |J| = ħ(1 + ℓ)|S|.

The last two expressions give g′ = (2 + ℓ)/(1 + ℓ). The change of J_z in the rotor equation is then −(2m/e)Δμ/g′, which reproduces (1). Substituting ℓ = 2μ_L/μ_S in g gives (2). The reciprocals 1/(2 + ℓ) and (1 + ℓ)/(2 + ℓ) add to 1, and ℓ/2 = (g − 2)/2, which completes (3).

**A worked model**

Take an ion with orbital quantum number 3, spin 1/2 and the cubic orbital xyz as ground state. All other orbitals lie at one energy Δ. The state xyz contains the L_z eigenvalues 2 and −2 with equal weight, so ⟨0|L_z²|0⟩ = 4. Hence Λ = 4/Δ and ℓ = −8λ/Δ.

With the assumed values Δ = 1 eV and λ = −1 meV, the first-order factors are g = 2.0080 and g′ = 1.9921. The orbital moment is 0.40 percent of the spin moment. In an assumed field of 0.3 T the resonance frequency ω/2π is 8.43 GHz.

Now give a rod this ℓ, with an assumed magnetisation M = 1.5 × 10⁵ A/m, density ρ = 5000 kg/m³, radius r = 0.5 mm and length 20 mm. Complete reversal changes the moment by 2MV, where V is the volume. The kick is

ΔL_lat = (2m/e) 2MV/g′ = 2.69 × 10⁻¹⁴ J s.

With I = ρVr²/2, a rod initially at rest acquires the angular velocity

ΔL_lat/I = 8mM/(eg′ρr²) = 0.00274 rad/s.

At the same magnetisation, a pure spin moment has g′ = 2. The orbital part raises the kick above that value by 0.398 percent.

**What each route assumes**

Both routes set the spin g factor to 2, give all magnetic sites the same ℓ, exclude anisotropy and require that the rod receive no net external axial angular momentum.

The first route assumes classical spins of fixed length and an orbital state that follows them at every instant. It uses the field to first order, but it does not expand in λ. The value of ℓ enters as a property of the magnet.

The second route assumes a nondegenerate orbital ground state, cubic sites, exchange splittings small compared with Δ_n, and λ small enough for the lowest-order terms. In return it calculates ℓ.

The worked ion shows what the last premise leaves out. For its spin-1/2 ground pair, let ⟨ ⟩ denote the zero-field mean in the member with positive ⟨S_z⟩. The linear Zeeman splitting gives g = 2⟨L_z + 2S_z⟩, while g′ = ⟨L_z + 2S_z⟩/⟨L_z + S_z⟩. Therefore

1/g + 1/g′ − 1 = (1/2 − ⟨S_z⟩)/⟨L_z + 2S_z⟩.

The admixed states carry the weight 4(λ/Δ)²S² = 3(λ/Δ)², which is removed from the ground orbital. Their own spin contribution is 4(λ/Δ)² Σ_a S_a S_z S_a = −(λ/Δ)²S_z. Together these give ⟨S_z⟩ = (1/2)[1 − 4(λ/Δ)²] to second order, and the sum exceeds 1 by 2(λ/Δ)². Diagonalising the ion's full Hamiltonian with the assumed λ and Δ gives an excess of 2.0 × 10⁻⁶. For this ion the relation thus holds to first order in λ/Δ, and its first correction comes from the reduction of the mean spin.